# How ionized vacancies near a metal shift a Schottky barrier: verification in Python

```python
"""Result under test: a sheet of ionized vacancies (charge sigma per area,
depth d) in front of a metal changes the extrapolated Schottky barrier by
-sigma*d/eps, eps being the permittivity of the semiconductor.
Symbols: phi0 = band edge at the metal above its Fermi level, N = doping,
xi = bulk band edge above the bulk Fermi level, w = depletion charge / N.
Internal units: nm, eV, elementary charge; z is the depth from the metal.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded

q_e = const.e
eps0 = const.epsilon_0 / q_e * 1e-9          # e/(V nm)
kb = const.k / q_e                           # eV/K

# Rough typical values for a Pt/TiO2 thin-film contact
phi0, eps_r, temp = 1.0, 30.0, 300.0
N = 3e18 * 1e-21                             # nm^-3
vac_density, vac_charge, d = 0.5, 2.0, 0.5   # nm^-2, e, nm
eps_optical, hot_temp = 6.0, 358.0
hop_length = 0.28                            # nm, rough oxygen-site spacing
eps = eps_r * eps0
kt = kb * temp
sigma = vac_density * vac_charge
shift = sigma * d / eps


def band_states(t, mass=1.0):
    """Effective conduction-band density of states in nm^-3."""
    arg = mass * const.m_e * const.k * t / (2 * np.pi * const.hbar**2)
    return 2 * arg**1.5 * 1e-27


xi = kt * np.log(band_states(temp) / N)


def width(barrier, bias=0.0):
    return np.sqrt(2 * eps * (barrier - xi + bias - kt) / N)


# ---- Poisson-Boltzmann solution on a grid, with mobile electrons ----
h = 0.02
z = h * np.arange(5501)
i_d = int(round(d / h))


def sheet_at(index, charge):
    rho = np.zeros_like(z)
    rho[index] = charge / h
    return rho


def solve_band(extra, bias=0.0, barrier=phi0):
    """Return the band edge and the charge in the semiconductor."""
    bulk = xi - bias
    w_guess = width(barrier, bias)
    u = bulk + (barrier - bulk) * np.clip(1 - z / w_guess, 0, None)**2
    u[0], u[-1] = barrier, bulk
    for _ in range(300):
        n = N * np.exp(-(u - bulk) / kt)
        rho = N + extra - n
        res = (u[:-2] - 2 * u[1:-1] + u[2:]) / h**2 - rho[1:-1] / eps
        bands = np.full((3, len(z) - 2), 1 / h**2)
        bands[1] = -2 / h**2 - n[1:-1] / (kt * eps)
        step = solve_banded((1, 1), bands, -res)
        u[1:-1] += step
        if np.max(np.abs(step)) < 1e-8:
            break
    else:
        raise RuntimeError("Poisson-Boltzmann iteration did not converge")
    rho = N + extra - N * np.exp(-(u - bulk) / kt)
    return u, h * (np.sum(rho[1:-1]) + 0.5 * rho[0])


def capacitance_intercept(extra):
    """Voltage intercept of 1/C^2, C from differences of the charge."""
    biases, dv, inverse_sq = (0.5, 1.5), 0.01, []
    for v in biases:
        dq = solve_band(extra, v + dv)[1] - solve_band(extra, v - dv)[1]
        inverse_sq.append((2 * dv / dq)**2)
    slope = (inverse_sq[1] - inverse_sq[0]) / (biases[1] - biases[0])
    return inverse_sq[0] / slope - biases[0]


none = np.zeros_like(z)
plus = sheet_at(i_d, sigma)
u_off, q_off = solve_band(none)
u_on, q_on = solve_band(plus)
u_plain, _ = solve_band(none, barrier=phi0 - shift)
outside_error = np.max(np.abs(u_on[i_d:] - u_plain[i_d:]))
assert outside_error < 1e-6
assert abs(np.max(u_on) - phi0) < 1e-9       # the spike keeps its top

v_off = capacitance_intercept(none)
v_on = capacitance_intercept(plus)
spread = sigma / d * np.exp(-z / d)          # exponential layer, mean depth d
v_spread = capacitance_intercept(spread)
moment = quad(lambda x: x * sigma / d * np.exp(-x / d), 0, 40 * d)[0]
assert abs(v_off - (phi0 - xi - kt)) < 2e-3
assert abs(v_off - v_on - shift) < 1e-3
assert abs(v_off - v_spread - moment / eps) < 1e-3

# ---- Where the image charge sits, and screening of a deep sheet ----
w_off, w_on = width(phi0), width(phi0 - shift)
metal_share = (q_on - q_off) / sigma
assert abs(metal_share - (1 - N * (w_off - w_on) / sigma)) < 1e-4
weak = 1e-3
i_mid = int(round(10 / h))
share_mid = (solve_band(sheet_at(i_mid, weak))[1] - q_off) / weak
assert abs(share_mid - (1 - 10 / w_off)) < 0.01
i_deep = int(round(60 / h))
share_deep = (solve_band(sheet_at(i_deep, weak))[1] - q_off) / weak
assert abs(share_deep) < 5e-3

# ---- Negative sheet: the top itself rises ----
u_neg, _ = solve_band(-plus)
w_neg = width(phi0 + shift)
top_formula = phi0 + shift - N * (w_neg * d - d**2 / 2) / eps
assert abs(np.max(u_neg) - top_formula) < 1e-4
assert np.argmax(u_neg) == i_d

# ---- Atomic units against SI ----
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e10
coefficient = 4 * np.pi * hartree * bohr     # eV angstrom
shift_au = 4 * np.pi * (sigma / 100 * bohr**2) * (10 * d / bohr) / eps_r
assert abs(shift_au * hartree - shift) < 1e-7

# ---- Discrete vacancies: square lattice of charges and images ----
a = 1 / np.sqrt(vac_density)


def lattice_potential(height):
    """Potential above a vacancy; sums over two squares, extrapolated."""
    sums, sides = [], []
    for m in (200, 400):
        i = np.arange(-m, m + 1) * a
        r2 = i[:, None]**2 + i[None, :]**2
        pair = (1 / np.sqrt(r2 + (height - d)**2)
                - 1 / np.sqrt(r2 + (height + d)**2))
        sums.append(vac_charge / (4 * np.pi * eps) * pair.sum())
        sides.append(m + 0.5)
    return ((sides[1] * sums[1] - sides[0] * sums[0])
            / (sides[1] - sides[0]))


def ripple(height):
    i = np.arange(-12, 13)
    g = 2 * np.pi / a * np.hypot(i[:, None], i[None, :]).ravel()
    g = g[g > 0]
    return sigma / eps * np.sum(np.exp(-g * height) * np.sinh(g * d) / g)


for height in (1.0, 2.0):
    exact_sum = lattice_potential(height)
    assert abs(exact_sum - shift - ripple(height)) < 2e-5

# ---- Discrete vacancies at random positions ----
rng = np.random.default_rng(7)
z_far, radius, samples = 5.0, 40.0, []
for _ in range(4000):
    count = rng.poisson(vac_density * np.pi * radius**2)
    r2 = radius**2 * rng.random(count)
    pair = (1 / np.sqrt(r2 + (z_far - d)**2)
            - 1 / np.sqrt(r2 + (z_far + d)**2))
    samples.append(vac_charge / (4 * np.pi * eps) * pair.sum())
random_sampled = np.std(samples)
random_formula = shift / (z_far * np.sqrt(8 * np.pi * vac_density))
# sampling error about 1 %, finite d/z about 0.3 %
assert abs(random_sampled / random_formula - 1) < 0.08


# ---- Image energy of one electron from the induced surface charge ----
def image_force(x):
    def ring(r):
        s3 = (r * r + x * x)**1.5
        induced = x / (2 * np.pi * s3)
        return induced * x / (4 * np.pi * eps0 * s3) * 2 * np.pi * r
    return quad(ring, 0, np.inf)[0]


image_energy = -quad(image_force, 1.0, np.inf)[0]
assert abs(image_energy * 16 * np.pi * eps0 + 1) < 1e-5

# ---- Current barrier with semiclassical tunnelling ----
wave_unit = np.sqrt(2 * const.m_e * q_e) / const.hbar * 1e-9


def current_barrier(charge, depth, mass, t=temp, eps_image=None):
    """-kT ln(flux from the metal / Richardson prefactor), zero bias."""
    kt_t = kb * t
    bulk = kt_t * np.log(band_states(t) / N)
    psi = phi0 - charge * depth / eps - bulk - kt_t
    w = np.sqrt(2 * eps * psi / N)
    x = np.concatenate([np.linspace(1e-4, 4, 2001),
                        np.linspace(4, w, 1200)[1:]])
    u = bulk + kt_t + N * (w - x)**2 / (2 * eps)
    u = u + charge * np.clip(depth - x, 0, None) / eps
    if eps_image is not None:
        u = u - 1 / (16 * np.pi * eps_image * eps0 * x)
    energy = np.linspace(bulk, phi0 + 0.5, 1200)
    kappa = wave_unit * np.sqrt(
        mass * np.clip(u[None, :] - energy[:, None], 0, None))
    transmission = np.exp(-2 * trapezoid(kappa, x, axis=1))
    supply = np.log1p(np.exp(-energy / kt_t))
    return -kt_t * np.log(trapezoid(transmission * supply, energy) / kt_t)


def current_shift(mass, depth=d, **options):
    """Lowering of the current barrier at fixed sigma*d."""
    charge = sigma * d / depth
    return (current_barrier(0.0, depth, mass, **options)
            - current_barrier(charge, depth, mass, **options))


opaque = current_barrier(sigma, d, 1e6)
assert abs(opaque - phi0) < 3e-3             # no tunnelling or image force: no lowering
light, heavy = current_shift(1.0), current_shift(5.0)
thick = current_shift(1.0, depth=3.0)
assert 0 < heavy < light < shift
assert thick < light
image_static = current_shift(1.0, eps_image=eps_r)
image_optical = current_shift(1.0, eps_image=eps_optical)
hot = current_shift(1.0, t=hot_temp)

# ---- Fields ----
field_in = (sigma + N * w_on) / eps
field_out = N * (w_on - d) / eps
slope_in = -(u_on[1] - u_on[0]) / h
assert abs(slope_in / field_in - 1) < 1e-3
hop_change = vac_charge * 0.5 * (field_in + field_out) * hop_length / 2

print("INPUTS (rough Pt/TiO2 film values)")
print(f"barrier phi0 = {phi0:.2f} eV, eps_r = {eps_r:.0f}")
print(f"doping = {N*1e21:.1e} cm^-3, T = {temp:.0f} K")
print(f"vacancies = {vac_density*1e14:.1e} cm^-2, charge +{vac_charge:.0f}")
print(f"sheet depth d = {d:.2f} nm")
print("MAIN RESULT")
print(f"sheet charge = {sigma*q_e*1e20:.2f} uC/cm2")
print(f"barrier shift sigma*d/eps = {shift:.4f} eV")
print(f"same shift = {shift_au:.5f} hartree")
print(f"coefficient 4*pi = {coefficient:.3f} eV angstrom")
print(f"extrapolated barrier = {phi0-shift:.4f} eV")
print("POISSON-BOLTZMANN CHECKS")
print(f"bulk band edge xi = {xi:.4f} eV, kT = {kt:.5f} eV")
print(f"largest outside band error = {outside_error:.1e} eV")
print(f"1/C^2 intercept, no sheet = {v_off:.4f} V")
print(f"1/C^2 intercept, sheet = {v_on:.4f} V")
print(f"intercept shift, sheet = {v_off-v_on:.4f} V")
print(f"intercept shift, exponential layer = {v_off-v_spread:.4f} V")
print(f"width w without, with sheet = {w_off:.2f}, {w_on:.2f} nm")
print(f"image share in metal = {metal_share:.4f}")
print(f"weak sheet at 10 nm: metal share = {share_mid:.4f}")
print(f"weak sheet at 60 nm: metal share = {share_deep:.5f}")
print(f"negative sheet: band top = {np.max(u_neg):.4f} eV")
print(f"positive sheet: band top = {np.max(u_on):.4f} eV")
print(f"band edge at positive sheet = {u_on[i_d]:.4f} eV")
print("CURRENT BARRIER LOWERING (semiclassical)")
print(f"mass 1 m_e = {light:.4f} eV, mass 5 m_e = {heavy:.4f} eV")
print(f"mass 1 m_e, d = 3 nm, same sigma*d = {thick:.4f} eV")
print(f"opaque spike: current barrier = {opaque:.4f} eV")
print(f"with image force, eps 30 = {image_static:.4f} eV")
print(f"with image force, eps 6 = {image_optical:.4f} eV")
print(f"no image force, {hot_temp:.0f} K = {hot:.4f} eV")
print(f"ideal current ratio exp(shift/kT) = {np.exp(shift/kt):.2e}")
print(f"current ratio, mass 1, 300 K = {np.exp(light/kt):.2e}")
print(f"current ratio, mass 5, 300 K = {np.exp(heavy/kt):.2e}")
print(f"current ratio, mass 1, 358 K = {np.exp(hot/(kb*hot_temp)):.2e}")
print("OTHER NEGLECTED EFFECTS")
print(f"lattice spacing of vacancies = {a:.3f} nm")
print(f"lattice ripple at 1 nm = {ripple(1.0):.4f} eV")
print(f"lattice ripple at 2 nm = {ripple(2.0):.5f} eV")
print(f"random spread at 5 nm, formula = {random_formula:.4f} eV")
print(f"random spread at 5 nm, sampled = {random_sampled:.4f} eV")
print(f"field in spike = {field_in*10:.2f} MV/cm")
print(f"field beyond sheet = {field_out*10:.3f} MV/cm")
print(f"hop length = {hop_length:.2f} nm")
print(f"hop-barrier change (mean field) = {hop_change:.3f} eV")
print(f"shift if eps_r = 100 = {sigma*d/(100*eps0):.4f} eV")
print(f"doping / band states = {N/band_states(temp):.3f}")
print("checks complete")
```

It prints:

```
INPUTS (rough Pt/TiO2 film values)
barrier phi0 = 1.00 eV, eps_r = 30
doping = 3.0e+18 cm^-3, T = 300 K
vacancies = 5.0e+13 cm^-2, charge +2
sheet depth d = 0.50 nm
MAIN RESULT
sheet charge = 16.02 uC/cm2
barrier shift sigma*d/eps = 0.3016 eV
same shift = 0.01108 hartree
coefficient 4*pi = 180.951 eV angstrom
extrapolated barrier = 0.6984 eV
POISSON-BOLTZMANN CHECKS
bulk band edge xi = 0.0549 eV, kT = 0.02585 eV
largest outside band error = 5.2e-15 eV
1/C^2 intercept, no sheet = 0.9192 V
1/C^2 intercept, sheet = 0.6176 V
intercept shift, sheet = 0.3016 V
intercept shift, exponential layer = 0.3016 V
width w without, with sheet = 31.87, 26.13 nm
image share in metal = 0.9828
weak sheet at 10 nm: metal share = 0.6858
weak sheet at 60 nm: metal share = 0.00005
negative sheet: band top = 1.2686 eV
positive sheet: band top = 1.0000 eV
band edge at positive sheet = 0.6750 eV
CURRENT BARRIER LOWERING (semiclassical)
mass 1 m_e = 0.2594 eV, mass 5 m_e = 0.2133 eV
mass 1 m_e, d = 3 nm, same sigma*d = 0.1079 eV
opaque spike: current barrier = 0.9980 eV
with image force, eps 30 = 0.2590 eV
with image force, eps 6 = 0.2830 eV
no image force, 358 K = 0.2526 eV
ideal current ratio exp(shift/kT) = 1.17e+05
current ratio, mass 1, 300 K = 2.28e+04
current ratio, mass 5, 300 K = 3.84e+03
current ratio, mass 1, 358 K = 3.59e+03
OTHER NEGLECTED EFFECTS
lattice spacing of vacancies = 1.414 nm
lattice ripple at 1 nm = 0.0412 eV
lattice ripple at 2 nm = 0.00036 eV
random spread at 5 nm, formula = 0.0170 eV
random spread at 5 nm, sampled = 0.0169 eV
field in spike = 6.50 MV/cm
field beyond sheet = 0.464 MV/cm
hop length = 0.28 nm
hop-barrier change (mean field) = 0.098 eV
shift if eps_r = 100 = 0.0905 eV
doping / band states = 0.120
checks complete
```
